# Zero-field escape of an electron from a point cation: a program that tests the result

```python
"""Escape of an electron from a single cation (Onsager problem, zero field).

Result under test: an electron diffusing in the Coulomb field of a perfectly
absorbing point cation escapes from distance r with probability exp(-R/r),
    R = e^2 / (4 pi eps0 eps_r kB T)   (Onsager radius).
With an absorbing sphere a and a collecting sphere b (a < r < b):
    P = [exp(-R/r) - exp(-R/a)] / [exp(-R/b) - exp(-R/a)].
Lengths are in nm unless a function names another unit of length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def onsager_radius_nm(eps_r, temperature):
    return 1e9 * const.e**2 / (4 * np.pi * const.epsilon_0 * eps_r
                               * const.k * temperature)


def two_sphere_formula(R, r, a, b=np.inf):
    inner = np.exp(-R / a)
    return (np.exp(-R / r) - inner) / (np.exp(-R / b) - inner)


def shell_source(R, r_start, a, b, inner_D=1.0, n=6000):
    """Steady density n(r) for a unit shell source, central differences.

    Current through a sphere, divided by 4 pi D: -r dn/d(ln r) - R n.
    inner_D multiplies the diffusion coefficient inside the source radius.
    """
    x = np.linspace(np.log(a), np.log(b), n + 1)
    h = x[1] - x[0]
    r = np.exp(x)
    k = int(np.argmin(abs(r - r_start)))
    face = np.exp(x[:-1] + h / 2)
    D = np.where(face < r[k], inner_D, 1.0)
    left = D * (face / h - R / 2)
    right = D * (-face / h - R / 2)
    band = np.zeros((3, n - 1))
    band[0, 1:] = right[1:-1]
    band[1] = left[1:] - right[:-1]
    band[2, :-1] = -left[1:-1]
    source = np.zeros(n - 1)
    source[k - 1] = 1.0
    density = np.zeros(n + 1)
    density[1:-1] = solve_banded((1, 1), band, source)
    escaped = left[-1] * density[-2]
    captured = -right[0] * density[1]
    return r, k, density, escaped, captured


def recombination_with_scavenger(R, r_start, a, kappa2, b=1e5, n=6000):
    """Solve W'' + (2/r - R/r^2) W' = kappa2 W, W(a) = 1, W(b) = 0."""
    x = np.linspace(np.log(a), np.log(b), n + 1)
    h = x[1] - x[0]
    r = np.exp(x[1:-1])
    slope = 1 - R / r
    lower = 1 / h**2 - slope / (2 * h)
    upper = 1 / h**2 + slope / (2 * h)
    band = np.zeros((3, n - 1))
    band[0, 1:] = upper[:-1]
    band[1] = -2 / h**2 - kappa2 * r**2
    band[2, :-1] = lower[1:]
    rhs = np.zeros(n - 1)
    rhs[0] = -lower[0]
    W = solve_banded((1, 1), band, rhs)
    return float(np.interp(np.log(r_start), x[1:-1], W))


def brownian_escape(a, b, walkers=10000, relative_step=0.05, seed=7):
    """Trajectories started at r = R; R is the unit of length."""
    rng = np.random.default_rng(seed)
    pos = np.zeros((walkers, 3))
    pos[:, 0] = 1.0
    escaped = 0
    while len(pos):
        r = np.sqrt((pos**2).sum(axis=1))[:, None]
        step = relative_step * r
        pos = (pos - pos / r**3 * step**2 / 2
               + step * rng.standard_normal(pos.shape))
        r = np.sqrt((pos**2).sum(axis=1))
        escaped += int((r >= b).sum())
        pos = pos[(r > a) & (r < b)]
    return escaped / walkers


def bernoulli(x):
    small = abs(x) < 1e-8
    safe = np.where(small, 1.0, x)
    return np.where(small, 1 - x / 2, safe / np.expm1(safe))


def escape_in_field(beta, r_start, nr=400, nt=48):
    """Axisymmetric finite volumes; R is the unit of length.

    Reduced energy U = -1/r - 2 beta r cos(theta), beta = e E R / (2 kB T).
    Returns cos(theta), solid-angle weights and P(theta) at r_start.
    """
    x = np.linspace(np.log(0.04), np.log(2000.0), nr + 1)
    h = x[1] - x[0]
    r = np.exp(x)
    edge = np.linspace(0, np.pi, nt + 1)
    mu = np.cos((edge[1:] + edge[:-1]) / 2)
    dmu = np.cos(edge[:-1]) - np.cos(edge[1:])
    U = (-1 / r[:, None] - 2 * beta * r[:, None] * mu).ravel()
    idx = np.arange((nr + 1) * nt).reshape(nr + 1, nt)
    g_rad = np.exp(x[:-1] + h / 2)[:, None] * dmu / h
    g_ang = r[:, None] * h * np.sin(edge[1:-1]) / (edge[1] - edge[0])
    i = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
    j = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
    g = np.concatenate([g_rad.ravel(), g_ang.ravel()])
    w_ij = g * bernoulli(U[j] - U[i])
    w_ji = g * bernoulli(U[i] - U[j])
    rows = np.concatenate([i, i, j, j])
    cols = np.concatenate([i, j, j, i])
    vals = np.concatenate([w_ij, -w_ij, w_ji, -w_ji])
    M = coo_matrix((vals, (rows, cols)), shape=(U.size, U.size)).tocsr()
    inside = M[nt:nr * nt]
    rhs = -np.asarray(inside[:, nr * nt:].sum(axis=1)).ravel()
    P = spsolve(inside[:, nt:nr * nt].tocsc(), rhs).reshape(nr - 1, nt)
    keep = r[1:-1] > 0.1
    coordinate = -1 / r[1:-1][keep]
    profile = np.array([np.exp(np.interp(-1 / r_start, coordinate,
                                         np.log(P[keep, m])))
                        for m in range(nt)])
    return mu, dmu / 2, profile


def hopping_escape(R, start, outer, rule):
    """Nearest-neighbour hops on a cubic lattice; spacing is the unit.

    One octant is kept by mirror symmetry. The cation site absorbs; beyond
    'outer' the continuum escape probability is imposed.
    """
    sites = [(p, q, s) for p in range(outer) for q in range(outer)
             for s in range(outer) if 0 < p*p + q*q + s*s < outer**2]
    number = {site: m for m, site in enumerate(sites)}
    rows, cols, vals = [], [], []
    rhs = np.zeros(len(sites))
    moves = [(1, 0, 0), (-1, 0, 0), (0, 1, 0),
             (0, -1, 0), (0, 0, 1), (0, 0, -1)]
    for m, (p, q, s) in enumerate(sites):
        U_here = -R / np.sqrt(p*p + q*q + s*s)
        links = []
        for dp, dq, ds in moves:
            new = (abs(p + dp), abs(q + dq), abs(s + ds))
            dist = np.sqrt(sum(c * c for c in new))
            dU = -R / max(dist, 0.5) - U_here
            if rule == "symmetric":
                rate = np.exp(-dU / 2)
            else:
                rate = min(1.0, np.exp(-max(dU, 0.0)))
            links.append((new, dist, rate))
        total = sum(link[2] for link in links)
        rows.append(m)
        cols.append(m)
        vals.append(1.0)
        for new, dist, rate in links:
            if new in number:
                rows.append(m)
                cols.append(number[new])
                vals.append(-rate / total)
            elif dist > 0:
                rhs[m] += rate / total * np.exp(-R / dist)
    M = coo_matrix((vals, (rows, cols)), shape=(len(sites),) * 2).tocsc()
    return float(spsolve(M, rhs)[number[(start, 0, 0)]])


# Example inputs: rough typical values for an organic polymer resist
eps_r, T = 3.0, 300.0
r0, a0 = 4.0, 0.5
R = onsager_radius_nm(eps_r, T)
kT_meV = 1e3 * const.k * T / const.e
coulomb_meV = 1e3 * const.e / (4*np.pi*const.epsilon_0*eps_r*r0*1e-9)
P0 = np.exp(-R / r0)

# Steady currents from a shell source against the formula
b_far = 1e5
checks = []
for r_try in (3.0, r0, 10.0, 30.0):
    r, k, dens, esc, cap = shell_source(R, r_try, a0, b_far)
    assert abs(esc + cap - 1) < 1e-6
    assert abs(esc / two_sphere_formula(R, r[k], a0, b_far) - 1) < 2e-3
    assert abs(esc / np.exp(-R / r[k]) - 1) < 3e-3
    checks.append((r[k], esc))
    plateau = dens[(r > 1.2) & (r <= r[k])] * R / cap
    assert np.max(abs(plateau - 1)) < 1e-4

# A nearby collecting sphere and a large absorber, where both terms count
r, k, dens, esc, cap = shell_source(R, 8.0, 5.0, 15.0)
assert abs(esc / two_sphere_formula(R, r[k], 5.0, 15.0) - 1) < 2e-3

# Without attraction a small sink captures only the fraction a/r
r, k, dens, esc_free, cap_free = shell_source(0.0, r0, a0, b_far)
assert abs(cap_free - a0 / r[k]) < 1e-3

# Slower diffusion inside the starting radius changes the answer
r, k, dens, esc_slow, cap = shell_source(R, r0, a0, b_far, inner_D=0.5)
p_node = np.exp(-R / r[k])
assert abs(esc_slow / (2 * p_node / (1 + p_node)) - 1) < 3e-3
slow_factor = esc_slow / p_node

# Brownian trajectories; tolerance is four standard errors
p_walk = brownian_escape(0.2, 5.0)
p_walk_formula = two_sphere_formula(1.0, 1.0, 0.2, 5.0)
assert abs(p_walk - p_walk_formula) < 0.02

# Weak-field law, angle by angle, and the field of the example.
# The mesh error in the small mean gain is as large as its departure from
# the linear law, so the sign of that departure can't be read from it.
mu, weight, prof0 = escape_in_field(0.0, r0 / R)
assert np.max(abs(prof0 / P0 - 1)) < 1e-2
beta_small = 0.05
mu, weight, prof1 = escape_in_field(beta_small, r0 / R)
gain = prof1 / prof0 - 1
assert np.max(abs(gain - beta_small * (1 + mu))) < 0.005
mean_gain = (prof1 @ weight) / (prof0 @ weight) - 1
assert abs(mean_gain / beta_small - 1) < 0.05
field_MV_cm = 0.01
beta_ex = const.e * field_MV_cm * 1e8 * R * 1e-9 / (2 * const.k * T)
mu, weight, prof2 = escape_in_field(beta_ex, r0 / R)
field_factor = (prof2 @ weight) / (prof0 @ weight)

# Scavenger solver in two solvable limits, then the example.
# The trapping rate is that of free diffusion. Drift towards the cation
# raises it, so W_scav clearly overestimates the recombination.
W_none = recombination_with_scavenger(R, r0, a0, 0.0)
assert abs((1 - W_none) / two_sphere_formula(R, r0, a0, 1e5) - 1) < 2e-3
W_free = recombination_with_scavenger(0.0, r0, a0, 0.25)
assert abs(W_free / (a0 / r0 * np.exp(-0.5 * (r0 - a0))) - 1) < 2e-3
scav_density, scav_radius = 0.1, 0.5
kappa2 = 4 * np.pi * scav_radius * scav_density
W_scav = recombination_with_scavenger(R, r0, a0, kappa2)

# Lattice hopping: near-continuum check, then the example.
# The Miller-Abrahams value still rises by a few per cent when the outer
# boundary is moved outwards.
p_lattice = hopping_escape(6.0, 10, 24, "symmetric")
assert abs(p_lattice / np.exp(-0.6) - 1) < 0.04
hop = 0.5
start_site = int(round(r0 / hop))
hop_sym = hopping_escape(R / hop, start_site, 24, "symmetric")
hop_ma = hopping_escape(R / hop, start_site, 24, "Miller-Abrahams")

# Gaussian cloud of starting points with mean distance r0
s = r0 * np.sqrt(np.pi / 8)


def radial_weight(q):
    return np.sqrt(2 / np.pi) * q**2 / s**3 * np.exp(-q**2 / (2 * s**2))


norm = quad(radial_weight, 0, 60, limit=200)[0]
mean_r = quad(lambda q: q * radial_weight(q), 0, 60, limit=200)[0]
assert abs(norm - 1) < 1e-6 and abs(mean_r / r0 - 1) < 1e-6
P_cloud = quad(lambda q: radial_weight(q) * np.exp(-R / q),
               0.02, 60, limit=200)[0]

print(f"relative permittivity (rough input): {eps_r:.1f}")
print(f"temperature: {T:.0f} K")
print(f"starting distance (rough input): {r0:.1f} nm")
print(f"capture radius (rough input): {a0:.1f} nm")
print(f"thermal energy kB T: {kT_meV:.2f} meV")
print(f"Coulomb energy size at start: {coulomb_meV:.1f} meV")
print(f"Onsager radius R: {R:.2f} nm")
print(f"R/r at start: {R / r0:.3f}")
print(f"escape probability exp(-R/r): {P0:.5f}")
for r_show in (2.0, 3.0, 6.0, 10.0):
    print(f"escape from {r_show:.0f} nm: {np.exp(-R / r_show):.3e}")
print(f"distance for half escape: {R / np.log(2):.1f} nm")
print(f"exp(-R/a) for the capture radius: {np.exp(-R / a0):.1e}")
for r_node, esc in checks:
    print(f"shell source at {r_node:.3f} nm: numerical {esc:.5f}, "
          f"exp(-R/r) {np.exp(-R / r_node):.5f}")
print(f"captured without attraction: {cap_free:.4f}")
print(f"Brownian escape, r=R, a=0.2R, b=5R: {p_walk:.3f}")
print(f"two-sphere formula, same case: {p_walk_formula:.3f}")
print("Neglected effects, escape probability or factor:")
print(f"capture radius 2 nm: {two_sphere_formula(R, r0, 2.0):.5f}")
print(f"Gaussian cloud, mean 4 nm: {P_cloud:.5f}")
print(f"cloud / fixed distance: {P_cloud / P0:.2f}")
print(f"permittivity 2.5: {np.exp(-onsager_radius_nm(2.5, T)/r0):.5f}")
print(f"temperature 310 K: {np.exp(-onsager_radius_nm(3, 310)/r0):.5f}")
print(f"collected at 15 nm: {two_sphere_formula(R, r0, a0, 15.0):.5f}")
print(f"D halved inside start, factor: {slow_factor:.3f}")
print(f"two cations at one point: {np.exp(-2 * R / r0):.2e}")
print(f"weak-field test, e E R/(2 kB T): {beta_small:.3f}")
print(f"weak-field test, numerical mean gain: {mean_gain:.4f}")
print(f"local field (rough input): {field_MV_cm:.2f} MV/cm")
print(f"linear field factor: {1 + beta_ex:.3f}")
print(f"numerical field factor: {field_factor:.3f}")
print(f"hop length (rough input): {hop:.1f} nm")
print(f"hopping, symmetric rates: {hop_sym:.5f}")
print(f"hopping, Miller-Abrahams rates: {hop_ma:.5f}")
print(f"scavenger density (rough input): {scav_density:.2f} nm^-3")
print(f"scavenger capture radius (rough): {scav_radius:.1f} nm")
print(f"scavenging length 1/kappa: {1 / np.sqrt(kappa2):.2f} nm")
print(f"recombined, free-diffusion trapping rate: {W_scav:.3f}")
print(f"scavenged, free-diffusion trapping rate: {1 - W_scav:.3f}")
print("PASS")
```

Running it gives:

```
relative permittivity (rough input): 3.0
temperature: 300 K
starting distance (rough input): 4.0 nm
capture radius (rough input): 0.5 nm
thermal energy kB T: 25.85 meV
Coulomb energy size at start: 120.0 meV
Onsager radius R: 18.57 nm
R/r at start: 4.642
escape probability exp(-R/r): 0.00964
escape from 2 nm: 9.296e-05
escape from 3 nm: 2.052e-03
escape from 6 nm: 4.530e-02
escape from 10 nm: 1.562e-01
distance for half escape: 26.8 nm
exp(-R/a) for the capture radius: 7.5e-17
shell source at 3.001 nm: numerical 0.00206, exp(-R/r) 0.00206
shell source at 3.999 nm: numerical 0.00963, exp(-R/r) 0.00963
shell source at 10.009 nm: numerical 0.15647, exp(-R/r) 0.15644
shell source at 30.024 nm: numerical 0.53890, exp(-R/r) 0.53880
captured without attraction: 0.1250
Brownian escape, r=R, a=0.2R, b=5R: 0.442
two-sphere formula, same case: 0.445
Neglected effects, escape probability or factor:
capture radius 2 nm: 0.00955
Gaussian cloud, mean 4 nm: 0.01829
cloud / fixed distance: 1.90
permittivity 2.5: 0.00381
temperature 310 K: 0.01120
collected at 15 nm: 0.03324
D halved inside start, factor: 1.981
two cations at one point: 9.30e-05
weak-field test, e E R/(2 kB T): 0.050
weak-field test, numerical mean gain: 0.0499
local field (rough input): 0.01 MV/cm
linear field factor: 1.359
numerical field factor: 1.383
hop length (rough input): 0.5 nm
hopping, symmetric rates: 0.00927
hopping, Miller-Abrahams rates: 0.01332
scavenger density (rough input): 0.10 nm^-3
scavenger capture radius (rough): 0.5 nm
scavenging length 1/kappa: 1.26 nm
recombined, free-diffusion trapping rate: 0.370
scavenged, free-diffusion trapping rate: 0.630
PASS
```
